# Front-threshold slope against back-gate voltage in fully depleted SOI

## 1. An empty film

Take a stack of front gate, front oxide, silicon film, buried oxide and back gate. Suppose first that the film holds no charge at all, and that the potential \(\psi_{sf}\) at its front surface is held fixed. The back-gate voltage is changed by \(\delta V_{Gb}\), and we ask what change \(\delta V_{Gf}\) of the front-gate voltage keeps \(\psi_{sf}\) where it was.

The capacitances per unit area are

\[
C_{ox}=\frac{\epsilon_{ox}}{t_{ox}},\qquad C_{si}=\frac{\epsilon_{si}}{t_{si}},\qquad C_{box}=\frac{\epsilon_{ox}}{t_{box}} .
\]

With no charge between the gates, the change \(\delta D\) of the displacement field is the same in all three layers. Count it positive when it points from front to back. Each potential drop is \(\delta D\) divided by a capacitance. From the front surface to the back gate,

\[
0-\delta V_{Gb}=\delta D\left(\frac1{C_{si}}+\frac1{C_{box}}\right)
\quad\Rightarrow\quad
\delta D=-\frac{C_{si}C_{box}}{C_{si}+C_{box}}\,\delta V_{Gb}.
\]

Across the front oxide, \(\delta V_{Gf}-0=\delta D/C_{ox}\). Hence

\[
\frac{\delta V_{Gf}}{\delta V_{Gb}}=-\frac{C_{si}C_{box}}{C_{ox}(C_{si}+C_{box})}. \tag{1}
\]

A more positive back gate supplies part of the potential at the front surface, so the front gate needs less voltage; this is the minus sign. What remains is to show when a real, doped film behaves like the empty one.

## 2. The doped film

Consider a long n-channel transistor with uniform acceptor density \(N_a\) and a small drain voltage. Voltages refer to the grounded source, and \(\psi\) is measured from the potential that a neutral film would have. The coordinate \(x\) runs from the front surface (\(x=0\)) to the back surface (\(x=t_{si}\)), and the field \(E=-d\psi/dx\) is positive towards the back.

**Film.** If the film is fully depleted, its charge density is \(-qN_a\), and Poisson's equation is \(\psi''=qN_a/\epsilon_{si}\). Two integrations from the front surface give

\[
\psi(x)=\psi_{sf}-E_{sf}x+\frac{qN_a}{2\epsilon_{si}}x^2 .
\]

Setting \(x=t_{si}\), where \(\psi=\psi_{sb}\), and solving for the front field,

\[
E_{sf}=\frac{\psi_{sf}-\psi_{sb}}{t_{si}}+\frac{qN_at_{si}}{2\epsilon_{si}} . \tag{2}
\]

The field falls by \(qN_at_{si}/\epsilon_{si}\) across the film, so at the back

\[
E_{sb}=\frac{\psi_{sf}-\psi_{sb}}{t_{si}}-\frac{qN_at_{si}}{2\epsilon_{si}} . \tag{3}
\]

**Front gate.** Work-function differences and fixed oxide charge are collected in the flat-band voltage \(V_{FBf}\). The front oxide drops \(\epsilon_{si}E_{sf}/C_{ox}\), because the displacement is continuous at the interface. With (2) and \(\epsilon_{si}/t_{si}=C_{si}\),

\[
V_{Gf}=V_{FBf}+\left(1+\frac{C_{si}}{C_{ox}}\right)\psi_{sf}-\frac{C_{si}}{C_{ox}}\psi_{sb}+\frac{qN_at_{si}}{2C_{ox}} . \tag{4}
\]

**Back gate.** Going from the back surface to the back gate, the potential falls by \(\epsilon_{si}E_{sb}/C_{box}\), so \(V_{Gb}-V_{FBb}=\psi_{sb}-\epsilon_{si}E_{sb}/C_{box}\). With (3),

\[
V_{Gb}=V_{FBb}+\left(1+\frac{C_{si}}{C_{box}}\right)\psi_{sb}-\frac{C_{si}}{C_{box}}\psi_{sf}+\frac{qN_at_{si}}{2C_{box}} . \tag{5}
\]

**Threshold.** Define front threshold by \(\psi_{sf}=2\phi_F\), with \(\phi_F=V_t\ln(N_a/n_i)\) and \(V_t=k_BT/q\), and neglect the electron charge at that point. Multiplying (5) by \(C_{box}\) and solving for the back potential,

\[
\psi_{sb}=\frac{C_{box}(V_{Gb}-V_{FBb})+2\phi_FC_{si}-qN_at_{si}/2}{C_{si}+C_{box}},
\qquad
\frac{d\psi_{sb}}{dV_{Gb}}=\frac{C_{box}}{C_{si}+C_{box}} . \tag{6}
\]

In (4) only \(\psi_{sb}\) now depends on \(V_{Gb}\). Therefore

\[
\boxed{\frac{dV_{thf}}{dV_{Gb}}=-\frac{C_{si}}{C_{ox}}\frac{d\psi_{sb}}{dV_{Gb}}=-\frac{C_{si}C_{box}}{C_{ox}(C_{si}+C_{box})}} \tag{7}
\]

This is (1). The dopant charge is fixed, so it shifts the line \(V_{thf}(V_{Gb})\) without tilting it.

For a thick buried oxide, \(C_{box}\ll C_{si}\), the slope tends to \(-C_{box}/C_{ox}=-t_{ox}/t_{box}\). For a thin one, \(C_{box}\gg C_{si}\), it tends to \(-C_{si}/C_{ox}\), because the back gate then sets \(\psi_{sb}\) directly.

Dividing out the capacitances gives a form that is convenient in practice. With \(r=\epsilon_{si}/\epsilon_{ox}\),

\[
\frac{dV_{thf}}{dV_{Gb}}=-\frac{r\,t_{ox}}{t_{si}+r\,t_{box}} . \tag{8}
\]

It is a lever with its pivot at the front surface, and oxide thicknesses expressed as equivalent silicon.

## 3. The window in back-gate voltage

The back surface is nominally depleted for \(0<\psi_{sb}<2\phi_F\). Inserting the two ends in (5), with \(\psi_{sf}=2\phi_F\),

\[
V_{Gb}^{start}=V_{FBb}-\frac{C_{si}}{C_{box}}2\phi_F+\frac{qN_at_{si}}{2C_{box}},\qquad
V_{Gb}^{end}=V_{FBb}+2\phi_F+\frac{qN_at_{si}}{2C_{box}} . \tag{9}
\]

The width is \((1+C_{si}/C_{box})2\phi_F\). Across it, by (4), the threshold moves by \((C_{si}/C_{ox})2\phi_F\) in total.

The film must also be depleted throughout at the start of the window. There \(\psi_{sb}=0\), and (3) must give \(E_{sb}\ge0\), or the potential would dip below its neutral value inside the film. This requires \(t_{si}\le\sqrt{2\epsilon_{si}2\phi_F/(qN_a)}\), the maximum depletion width. In a thicker film a neutral layer can separate the two gates.

The ends are soft. Mobile charge at the back surface responds to \(\psi_{sb}\) with some capacitance \(C_b\). Charge balance at the back for small changes, with \(\delta\psi_{sf}=0\), reads

\[
-C_{si}\delta\psi_{sb}+C_{box}(\delta V_{Gb}-\delta\psi_{sb})-C_b\delta\psi_{sb}=0 ,
\]

so \(C_{si}+C_{box}\) in (7) becomes \(C_{si}+C_{box}+C_b\). In Boltzmann statistics \(C_b\) falls as \(e^{-\psi_{sb}/V_t}\) for holes and as \(e^{-(2\phi_F-\psi_{sb})/V_t}\) for electrons, apart from a factor for the thickness of the carrier layer, which grows as the field at the back weakens. A margin of \(4V_t\) in \(\psi_{sb}\) at each end reduces the exponential to \(e^{-4}\approx0.02\); near the upper end, where the field is weak, \(C_b\) itself falls less than that.

Back-interface traps of density \(D_{it}\) enter the same balance with \(C_{itb}=qD_{it}\) (\(D_{it}\) per area and per eV). Front traps do not change the slope at fixed \(\psi_{sf}\), since their charge is then constant.

## 4. Threshold at fixed electron density

At threshold there are already some electrons. Near the front surface \(\psi\approx\psi_{sf}-E_{sf}x\), and their density at \(\psi=2\phi_F\) is \(N_a\), so the sheet density is

\[
N\approx N_a\int_0^\infty e^{-E_{sf}x/V_t}dx=\frac{N_aV_t}{E_{sf}} .
\]

The front gate must balance \(\epsilon_{si}E_{sf}+qN\). By (2) and (6), \(\epsilon_{si}\,dE_{sf}/dV_{Gb}=-C_s\), where \(C_s=C_{si}C_{box}/(C_{si}+C_{box})\). Since \(dN=-(N_aV_t/E_{sf}^2)\,dE_{sf}\), the slope at fixed \(\psi_{sf}\) is

\[
-\frac{C_s}{C_{ox}}\left(1-\frac{qN_aV_t}{\epsilon_{si}E_{sf}^2}\right) \tag{10}
\]

to leading order in the electron charge.

A threshold read at a set small current, with fixed mobility and drain voltage, is closer to a condition of fixed \(N\). The surface potential then moves. Let the gates change the field in the film by \(\delta E\), and neglect the field made by the redistribution of electrons within their layer. The potential changes by \(\delta\psi(x)=\delta\psi_{sf}-x\,\delta E\). Because the electron density \(n(x)\) is proportional to \(e^{\psi/V_t}\),

\[
0=\delta N=\frac1{V_t}\int n(x)\,(\delta\psi_{sf}-x\,\delta E)\,dx
\quad\Rightarrow\quad \delta\psi_{sf}=z\,\delta E, \tag{11}
\]

where \(z\) is the mean electron depth. The gate voltages change by

\[
\delta V_{Gf}=z\,\delta E+\frac{\epsilon_{si}\delta E}{C_{ox}}=(z+r\,t_{ox})\,\delta E,
\]
\[
\delta V_{Gb}=z\,\delta E-t_{si}\,\delta E-\frac{\epsilon_{si}\delta E}{C_{box}}=-(t_{si}+r\,t_{box}-z)\,\delta E .
\]

Their ratio is

\[
\left.\frac{dV_{thf}}{dV_{Gb}}\right|_N=-\frac{r\,t_{ox}+z}{t_{si}+r\,t_{box}-z} . \tag{12}
\]

The pivot of the lever has moved from the surface to the mean depth of the electrons. For \(z\to0\), (12) returns to (8). The derivation leaves out holes at the back surface and the field of electrons that move within the film, so (12) is not reliable near the ends of the window. Classically \(z\approx V_t/E_{sf}\).

Equation (11) survives quantization. In a uniform field, and without degeneracy, \(N\propto\sum_i g_i\exp[(\psi_{sf}-\varepsilon_i/q)/V_t]\), where \(\varepsilon_i\) is the level energy above the band edge at the surface and \(g_i\) its density-of-states weight. Constant \(N\) demands \(\delta\psi_{sf}=\sum_ip_i\,\delta\varepsilon_i/q\), with \(p_i\) the fraction of electrons in level \(i\). The Hamiltonian contains the field as \(qEx\), so first-order perturbation theory gives \(\delta\varepsilon_i=q\langle x\rangle_i\delta E\). The result is again \(z\,\delta E\), with \(z\) the thermal average of the quantum depths.

## 5. Worked example

The film is 50 nm thick with \(N_a=10^{17}\) cm\(^{-3}\), between 5 nm of front oxide and 100 nm of buried oxide. The front gate has a midgap work function; the back gate is a p-type plane of \(10^{18}\) cm\(^{-3}\). At 300 K, \(2\phi_F=0.8334\) V, \(V_{FBf}=-0.4167\) V and \(V_{FBb}=0.0595\) V. The maximum depletion width, 103.8 nm, exceeds the film thickness.

The capacitances are \(C_{ox}=0.6906\), \(C_{si}=0.2072\) and \(C_{box}=0.03453\) µF/cm\(^2\), so \(C_{si}/C_{box}=6\) and \(C_{si}/C_{ox}=0.3\). With \(r=11.7/3.9=3\), (8) gives

\[
-\frac{3\times5}{50+3\times100}=-\frac{15}{350}=-0.04286,
\]

or **−42.9 mV/V**. The window runs from \(V_{Gb}=-3.78\) V to 2.05 V. Over its 5.83 V the threshold moves by \(0.3\times0.8334=0.25\) V in the depletion approximation; with mobile carriers included, the shift between the same two voltages is about 0.23 V.

For the threshold itself, (9) gives \(qN_at_{si}/(2C_{box})=2.053-0.0595-0.8334=1.160\) V. At \(V_{Gb}=0\), (6) divided through by \(C_{box}\) yields

\[
\psi_{sb}=\frac{-0.0595+6\times0.8334-1.160}{7}=0.540\ \text{V}.
\]

Since \(C_{box}/C_{ox}=0.05\), the last term of (4) is \(0.05\times1.160=0.058\) V, and

\[
V_{thf}=-0.4167+1.3\times0.8334-0.3\times0.540+0.058=0.563\ \text{V}.
\]

At \(V_{Gb}=-2\) V the same steps give \(\psi_{sb}=0.254\) V and \(V_{thf}=0.648\) V, a rise of 85.7 mV.

A numerical solution of Poisson's equation with holes and electrons included, still at \(\psi_{sf}=2\phi_F\), gives 0.569 V and 0.652 V, a rise of 83.3 mV. The thresholds lie 4 to 6 mV higher because the gate must also balance the electrons: at \(V_{Gb}=-1\) V their density is \(2.08\times10^{10}\) cm\(^{-2}\), and \(qN/C_{ox}\) is about 5 mV. The local slope there is −41.7 mV/V. Equation (10) predicts the factor 0.975, hence −41.8 mV/V.

At fixed \(N\) and the same back-gate voltage, the solver gives −49.3 mV/V, 15% steeper than (7). Its mean electron depth is 2.16 nm, and (12) gives \(-(15+2.16)/(350-2.16)=-0.0493\), in agreement. Two nanometres matter because they are added to an equivalent front-oxide thickness of only 15 nm.

For quantized electrons, take a (100) surface, an impenetrable oxide and a uniform field equal to the front field of 0.126 MV/cm. Two valleys have mass 0.916 and four have mass 0.19 normal to the surface, in free-electron masses. The average depth becomes 3.77 nm and (12) gives −54.2 mV/V, 27% steeper than (7). This last figure is an estimate: a self-consistent Schrödinger–Poisson solution at the same sheet density, in which the field falls across the electron layer, gives about 3.9 nm and −54.6 mV/V.

## 6. Where the simple slope fails

**Window ends.** At fixed \(\psi_{sf}\), the numerical slope is 0.73 of (7) at the nominal start and 0.45 at the nominal end. The end is softer partly because the field confining the back carriers is weaker. By (3), \(|E_{sb}|t_{si}\) is \(0.833-0.193=0.640\) V at the start but 0.193 V at the end, where \(0.193=1.160/6\). A weaker field lets the carriers form a thicker layer, with larger \(C_b\). The front field is equally weak at the end, so the front electrons lower the slope as well. Equation (10) gives about 0.73 of (7), but it assumes a thin layer in a uniform field and overstates the effect here; the response of the electrons in the front half of the film alone gives about 0.78.

Six volts outside either end the slope is about 2% or less of (7). An implementation may therefore clamp \(\psi_{sb}\) to the range from 0 to \(2\phi_F\), accepting an error in slope near the corners and an error in the threshold itself, which is about 20 mV at the nominal end and about 30 mV six volts below the start. The \(4V_t\) margin costs \(4\times0.02585/0.1429=0.72\) V of back-gate voltage at each end. It brings the slope to 0.98 of (7) at the lower end but only to 0.83 at the upper end, where even a margin of \(8V_t\) gives 0.93. Above the upper end the back surface is itself inverted, and the front threshold no longer marks the turn-on of the transistor.

**Back traps.** For \(D_{it}=10^{11}\) cm\(^{-2}\)eV\(^{-1}\), the slope at fixed \(\psi_{sf}\) is −40.2 mV/V, 6% smaller in magnitude than (7).

**Substrate depletion.** If the semiconductor below the buried oxide is depleted to a width \(W\), a change of its charge is placed at the depletion edge. The extra drop is that charge times \(W/\epsilon_{si}\), so \(W\) is added to the denominator of (8). With \(-1\) V at the surface of the heavily doped plane, this estimate gives \(W=3.1\) nm and −42.5 mV/V. Such a width is below the Debye length of about 4 nm, so the depletion edge is not sharp, and the numbers show only that the correction is a per cent or two. For a substrate of \(10^{15}\) cm\(^{-3}\) at the onset of its own inversion, \(W=877\) nm and

\[
-\frac{15}{350+877}=-0.0122 .
\]

The slope has dropped to −12.2 mV/V, provided the inversion electrons of the substrate do not follow the change. In a slow measurement they do follow, and at this onset they take up about half of the added charge. The effective width is then about \(W/2\), and the slope about −19 mV/V. As the response of the substrate depends on bias, the line is also curved. Equation (7) needs a back gate that acts as a metal plate.

**Temperature.** Equation (7) contains no temperature if the permittivities are constant. With the band gap held at 1.12 eV, the window shrinks from 5.83 V at 300 K to 4.96 V at 400 K; the narrowing of the real gap shrinks it somewhat further. At the same back-gate bias relative to flat band, the classical fixed-density slope steepens from −49.3 to −51.9 mV/V as the electrons spread to 3.04 nm. The density held fixed at each temperature is the one found there at \(\psi_{sf}=2\phi_F\).

**Other effects.** The surface electron density is 0.4% of the band density of states, so Boltzmann statistics suffice. The front-oxide field is about 0.4 MV/cm at a back-gate voltage of \(-1\) V, and the buried-oxide field stays below 0.39 MV/cm within the window; breakdown of good oxide lies roughly near 10 MV/cm. A rough rectangular barrier of 3.1 eV with mass 0.4 gives a front-oxide transmission near \(10^{-25}\), so tunnelling does not disturb the electrostatics.

## 7. Relation to real devices

The dimensions are rough values in the range of older thin-film fully depleted SOI transistors. Later ultrathin-body devices have undoped films below roughly 10 nm and buried oxides of a few tens of nanometres. For them \(2\phi_F\) is not a useful threshold criterion, and fixed electron density is the better starting point, with \(z\) calculated for the confined film rather than from a uniform field. In the example, the assumption most directly broken by a constant-current measurement is the fixed surface potential. At a back-gate voltage of \(-1\) V, replacing it moves the model slope from −43 to about −49 mV/V classically, and to about −54 mV/V with the quantum estimate. These values depend on bias: towards the upper end of the window the front field weakens and electrons begin to collect at the back surface, so \(z\) grows and the slope steepens strongly, classically to about −58 mV/V at +1 V and −72 mV/V at +1.5 V. Short channels, where source and drain share control of the film, lie outside this one-dimensional treatment. The numerical output below lists the main values used here.

## Calculated quantities

```
Inputs: tox, tsi, tbox = 5, 50, 100 nm
Film, back-plane doping = 1.0e+17, 1.0e+18 cm^-3
ni = 1.0e+10 cm^-3, gap = 1.12 eV, T = 300 K
Relative permittivity Si, SiO2 = 11.7, 3.9
Thermal voltage = 25.85 mV; 2phiF = 0.8334 V
Cox = 0.6906 uF/cm2
Csi = 0.2072 uF/cm2
Cbox = 0.03453 uF/cm2
Maximum depletion width = 103.8 nm
Flat band front, back = -0.4167, 0.0595 V
Back potential per back-gate volt = 0.1429 V/V
Slope, derived formula = -42.86 mV/V
Window start (psi_sb=0): VGb = -3.781 V
Window end (psi_sb=2phiF): VGb = 2.053 V
VGb = 0 V: psi_sb = 0.5401 V
  Vth depletion, full = 0.5627, 0.5689 V
VGb = -2 V: psi_sb = 0.2544 V
  Vth depletion, full = 0.6484, 0.6523 V
Vth shift 0 to -2 V, depletion = 85.7 mV
Vth shift 0 to -2 V, full = 83.3 mV
At VGb = -1 V: psi_sb = 0.3972 V
  front silicon field = 0.1259 MV/cm
  slope with carriers, fixed psi_sf = -41.74 mV/V
  predicted electron factor = 0.9748
Slope/formula at window start, end = 0.732, 0.449
Slope/formula 6 V outside start, end = 0.022, 0.009
300 K: window width = 5.834 V
  electron sheet = 2.083e+10 cm^-2, depth = 2.158 nm
  fixed-sheet slope, solver = -49.30 mV/V
  fixed-sheet slope, lever = -49.33 mV/V
400 K: window width = 4.957 V
  electron sheet = 2.878e+10 cm^-2, depth = 3.039 nm
  fixed-sheet slope, solver = -51.92 mV/V
  fixed-sheet slope, lever = -51.99 mV/V
Classical depth estimate Vt/E = 2.054 nm
Lowest quantum level = 43.8 meV
Quantum mean depth = 3.771 nm
Fixed-sheet slope, quantum depth = -54.22 mV/V
Back traps 1.0e+11 /(cm2 eV): slope = -40.19 mV/V
Back plane depletion = 3.14 nm
  slope with it = -42.48 mV/V
Substrate 1.0e+15 cm^-3 at inversion onset:
  depletion = 877 nm, slope = -12.22 mV/V
Surface electrons / band density of states = 3.65e-03
Front oxide field = 0.378 MV/cm
Largest buried-oxide field in window = 0.384 MV/cm
Tunnel barrier, mass (rough) = 3.1 eV, 0.4 m0
log10 of gate-oxide transmission = -24.8
```
